# Meijering spinodal and plait point of a ternary regular solution

**Question.** I model a semiconductor alloy in which three cation species share one sublattice, and I treat it as a ternary regular solution with pair parameters $W_{12}$, $W_{13}$, $W_{23}$. How do I derive the spinodal? Can the alloy unmix even if all three parameters are negative? And if only $W_{12}$ is nonzero, and positive, where is the plait point at 1000 K?

## Answer

### Premises

Temperature and pressure are fixed, and the phases are unstrained and share one crystal structure. Let $x_i$ be the site fractions, with $x_1+x_2+x_3=1$. Per mole of cation sites, the Gibbs energy of mixing is

$$g=RT\sum_i x_i\ln x_i+W_{12}x_1x_2+W_{13}x_1x_3+W_{23}x_2x_3 ,$$

with $W_{ij}$ independent of composition and temperature. A positive $W_{ij}$ disfavours mixing of $i$ and $j$.

A composition is locally stable if the Hessian of $g$ is positive definite there. If the Hessian has a negative eigenvalue, splitting along its eigenvector lowers $g$. The spinodal is the boundary between the two cases.

### The spinodal

Take $x_1,x_2$ as independent variables, with $x_3=1-x_1-x_2$. Differentiating twice gives

$$g_{11}=RT\left(\tfrac1{x_1}+\tfrac1{x_3}\right)-2W_{13},\qquad g_{22}=RT\left(\tfrac1{x_2}+\tfrac1{x_3}\right)-2W_{23},$$

$$g_{12}=\tfrac{RT}{x_3}+W_{12}-W_{13}-W_{23}.$$

Sort $g_{11}g_{22}-g_{12}^2$ by powers of $RT$:

- The quadratic coefficient is $\frac1{x_1x_2}+\frac1{x_1x_3}+\frac1{x_2x_3}=\frac1{x_1x_2x_3}$, because the fractions sum to 1.
- The linear coefficient is $-2\left(\frac{W_{23}}{x_1}+\frac{W_{13}}{x_2}+\frac{W_{12}}{x_3}\right)$, because the terms $W_{13}/x_3$ and $W_{23}/x_3$ cancel.
- The constant is $4W_{13}W_{23}-(W_{12}-W_{13}-W_{23})^2=Q$, where

$$Q=2(W_{12}W_{13}+W_{12}W_{23}+W_{13}W_{23})-W_{12}^2-W_{13}^2-W_{23}^2 .$$

Multiply by $x_1x_2x_3$ and write $S=W_{12}x_1x_2+W_{13}x_1x_3+W_{23}x_2x_3$. The determinant vanishes when

$$\boxed{(RT)^2-2RT\,S+Q\,x_1x_2x_3=0}$$

The Hessian has the form $RT\,A-B$, with $A$ positive definite and $B$ symmetric. Both roots $RT$ are therefore real, and the Hessian is positive definite exactly when $RT$ exceeds the larger one,

$$RT_s=S+\sqrt{S^2-Q\,x_1x_2x_3}.$$

A positive $T_s$ is the spinodal temperature of that composition.

### Unmixing with three negative parameters

The roots have the product $Q\,x_1x_2x_3$ and the sum $2S$.

If $Q<0$, the product is negative, so one root is positive. Every composition with all three species present is then unstable below its $T_s$, whatever the signs of the $W_{ij}$.

Now let all $W_{ij}$ be negative, so that $S<0$. If $Q\ge0$, no root is positive, $g$ is convex at every $T>0$, and there is no gap. Hence a gap exists at some temperature if and only if $Q<0$. On a binary edge $x_1x_2x_3=0$ and $S\le0$, so $RT_s=S+|S|=0$. The unstable region at any $T>0$ thus stays away from the edges: the gap is ternary while the binaries remain miscible.

### The plait point for $W_{13}=W_{23}=0$, $W_{12}>0$

A plait point is an interior composition at which two coexisting phases merge. Let $\theta=RT/W_{12}$.

**Necessary condition.** At a plait point the Hessian is singular, since a positive definite one would make $g$ strictly convex nearby and forbid two neighbouring points with a common tangent plane. As a limit of stable phases, the point also has $g$ nowhere below its tangent plane. Along the null direction $u$ the cubic term must therefore vanish too:

$$\sum_i u_i^3/x_i^2=0,\qquad \sum_i u_i=0 .$$

Write $u=(x_1a,\;x_2b,\;x_3c)$. The null condition says that the change of $\partial g/\partial x_i$ along $u$ is the same for all three species, so $\theta a+x_2b=\theta b+x_1a=\theta c$. With $\sum_i u_i=0$ this gives

$$x_1a=\theta(c-b),\quad x_2b=\theta(c-a),\quad x_3c=\theta(a+b-2c).$$

Inserted into the cubic condition $x_1a^3+x_2b^3+x_3c^3=0$, these yield

$$-\theta\,(a+b+2c)(c-a)(c-b)=0 .$$

If $c=a$, then $b=0$ and $x_3c=-\theta c$, so $c=0$ and $u=0$, which is excluded. The case $c=b$ fails in the same way. If $a+b=-2c$, then $x_3c=-4\theta c$, so $c=0$ and $b=-a\neq0$. The first two relations then give $x_1=x_2=\theta$. This is the one candidate.

**Stable phases do merge there.** Choose $\alpha<1<\beta$ with $\alpha e^{-\alpha}=\beta e^{-\beta}$ and $\theta(\alpha+\beta)<1$. Consider $P=(\theta\alpha,\theta\beta,P_3)$ and its mirror image $P'=(\theta\beta,\theta\alpha,P_3)$. The height of $g$ above its tangent plane at $P$ is

$$D=RT\sum_i x_i\ln\frac{x_i}{P_i}+W_{12}(x_1-P_1)(x_2-P_2).$$

Set $x_1=\theta A$ and $x_2=\theta B$. From $\ln z\ge1-1/z$ follows $x_3\ln(x_3/P_3)\ge x_3-P_3$, hence

$$\frac{D}{\theta RT}\ge A\ln\frac A\alpha+B\ln\frac B\beta+\alpha+\beta-A-B+(A-\alpha)(B-\beta).$$

The right side is convex in $B$, with its minimum at $B=\beta e^{\alpha-A}$. Its value there is

$$\varphi(A)=A\ln\frac A\alpha+\alpha-A+\beta\left[1-e^{\alpha-A}-(A-\alpha)\right].$$

The condition on $\alpha,\beta$ makes $\varphi$ and $\varphi'$ vanish at both $A=\alpha$ and $A=\beta$. Moreover,

$$\varphi''(A)=\frac{1-\beta e^{\alpha}Ae^{-A}}{A},\qquad \varphi''(\alpha)=\frac{1-\alpha\beta}{\alpha},\qquad \varphi''(\beta)=\frac{1-\alpha\beta}{\beta}.$$

The same condition says that the logarithmic mean $(\beta-\alpha)/\ln(\beta/\alpha)$ equals 1. It exceeds the geometric mean, so $\alpha\beta<1$ and both curvatures are positive. Because $Ae^{-A}$ has a single maximum, $\varphi'$ rises, falls and rises again, with $\alpha$ on the first rise and $\beta$ on the second. These are therefore the two minima of $\varphi$, both of height zero, and $D\ge0$ everywhere.

At $P'$ all the inequalities become equalities, so $D=0$ there. $P$ and $P'$ share a supporting tangent plane and coexist, on a tie line of constant $x_3$. As $\alpha,\beta\to1$ they merge at

$$\boxed{x_1=x_2=\frac{RT}{W_{12}},\qquad T=T_c(1-x_3),\qquad T_c=\frac{W_{12}}{2R}}$$

The second relation is $1-x_3=2RT/W_{12}$ rewritten. $T_c$ is the critical temperature of the 1–2 binary, whose curvature $RT/(x_1x_2)-2W_{12}$ first reaches zero on cooling at $x_1=x_2=\frac12$. The plait point is interior for $0<T<T_c$.

### Illustration: a model three-cation semiconductor alloy

Take an assumed $W_{12}=$ 24 kJ/mol and assume $W_{13}=W_{23}=0$. The model's binary critical temperature is $T_c=$ 1443 K. At 1000 K the plait point lies at

$$x_1=x_2=\frac{RT}{W_{12}}=0.346,\qquad x_3=1-\frac{T}{T_c}=0.307.$$

For a tie line, choose $x_3=$ 0.2, which is below the plait value. Put $x_{1,2}=\frac{1-x_3}{2}(1\pm y)$. The coexistence condition $\ln(\beta/\alpha)=\beta-\alpha$ becomes

$$\operatorname{artanh}y=\frac{W_{12}(1-x_3)}{2RT}\,y ,$$

whose positive root is $y=$ 0.599. One phase has $x_1=$ 0.640 and $x_2=$ 0.160; the other has these two values exchanged. In this model, raising $x_3$ to 0.307 at the same temperature brings the two phases together at the plait point.